# Transmission Zero and Dip Width of a Chain with One Side Site: verification in Python

```python
"""Transmission of an infinite chain with one side site.

Result under test, for side-site energy 0 and |E| < 2t:
    T(E) = E^2 (4t^2-E^2) / (E^2 (4t^2-E^2) + v^4)
    zero at E = 0; full width of the dip at T = 1/2:
    W = sqrt(4t^2+2v^2) - sqrt(4t^2-2v^2), if v^2 < 2t^2
Symbols: -t chain matrix element, -v side-site matrix element,
E energy, all in eV. The numerical side uses long finite leads with
a small damping and a matrix Green function of the junction.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

t = 1.0
v = 0.2
damping = 1e-6        # eV, in the leads only
doublings = 26        # each lead has 2**26 sites
centre, side = 2, 5   # junction: chain sites 0..4 and side site 5


def lead_surface(E):
    """End-site Green function of a finite lead, built site by site.

    Adding a site maps g to 1/(z - t^2 g); the map is a 2x2 matrix,
    and repeated squaring adds many sites at once.
    """
    step = np.array([[0, 1], [-t**2, E + 1j * damping]], complex)
    for _ in range(doublings):
        step = step @ step
        step /= np.abs(step).max()
    return step[0, 1] / step[1, 1]


def junction(E, v_side, e_side=0.0, v_next=0.0, gamma=0.0):
    """Return the junction Green function and the lead broadening."""
    H = np.zeros((6, 6), complex)
    for j in range(4):
        H[j, j + 1] = H[j + 1, j] = -t
    H[centre, side] = H[side, centre] = -v_side
    H[centre + 1, side] = H[side, centre + 1] = -v_next
    H[side, side] = e_side - 0.5j * gamma
    sigma = t**2 * lead_surface(E)
    H[0, 0] += sigma
    H[4, 4] += sigma
    return np.linalg.inv(E * np.eye(6) - H), -2 * sigma.imag


def T_numeric(E, v_side, **options):
    G, broad = junction(E, v_side, **options)
    return broad**2 * abs(G[4, 0])**2


def T_formula(E, v_side, e_side=0.0):
    band = 4 * t**2 - E**2
    shifted = (E - e_side)**2
    return shifted * band / (shifted * band + v_side**4)


def width_formula(v_side):
    return (np.sqrt(4 * t**2 + 2 * v_side**2)
            - np.sqrt(4 * t**2 - 2 * v_side**2))


# Lead self-energy and transmission, also for an off-centre side site
for E in (-1.3, -0.4, 0.01, 0.7, 1.6):
    closed = E / 2 - 0.5j * np.sqrt(4 * t**2 - E**2)
    assert abs(t**2 * lead_surface(E) - closed) < 1e-5
    for v_test in (0.2, 0.9):
        for e_test in (0.0, 0.3):
            difference = (T_numeric(E, v_test, e_side=e_test)
                          - T_formula(E, v_test, e_test))
            assert abs(difference) < 1e-5

# Zero and width found numerically, without the closed formulas
found = minimize_scalar(lambda E: T_numeric(E, v), bounds=(-0.05, 0.07),
                        method="bounded", options={"xatol": 1e-10})
zero_numeric = found.x
assert abs(zero_numeric) < 1e-6
assert T_numeric(0.0, v) < 1e-18
assert T_numeric(0.3, v, e_side=0.3) < 1e-18
upper = brentq(lambda E: T_numeric(E, v) - 0.5, 0.001, 0.5, xtol=1e-13)
lower = brentq(lambda E: T_numeric(E, v) - 0.5, -0.5, -0.001, xtol=1e-13)
width_numeric = upper - lower
width = width_formula(v)
assert abs(width_numeric / width - 1) < 1e-5

# Stronger coupling: width, its expansion, and outer half-level point
v_strong = 0.8
inner = brentq(lambda E: T_numeric(E, v_strong) - 0.5, 0.01, 1.2)
outer = brentq(lambda E: T_numeric(E, v_strong) - 0.5, 1.5, 1.9999)
assert abs(2 * inner - width_formula(v_strong)) < 1e-5
outer_closed = np.sqrt(2*t**2 + np.sqrt(4*t**4 - v_strong**4))
assert abs(outer - outer_closed) < 1e-4
inner_06 = brentq(lambda E: T_numeric(E, 0.6) - 0.5, 0.01, 1.2, xtol=1e-13)
excess = 2 * inner_06 / (0.6**2 / t) - 1
assert abs(excess / (0.6**4 / (32 * t**4)) - 1) < 0.03

# The peak passes through 1/2 at v = sqrt(2) t
grid = np.linspace(0.02, 1.98, 197)
for v_test, above_half in ((1.3, True), (1.5, False)):
    peak = max(T_numeric(E, v_test) for E in grid)
    assert abs(peak - 4*t**4 / (4*t**4 + v_test**4)) < 1e-3
    assert (peak > 0.5) == above_half

# Wave at the zero: node on the chain, large amplitude on the side site
G0, broad0 = junction(0.0, v)
wave = 1j * broad0 * G0[:, 0]     # unit incoming amplitude
side_intensity = abs(wave[side])**2
assert abs(wave[centre]) < 1e-9
assert abs(side_intensity / (4 * t**2 / v**2) - 1) < 1e-5

# Temperature: linear conductance with the Fermi level at the zero
kB = const.k / const.e
x = np.linspace(-40, 40, 80001)
weight = 0.25 / np.cosh(x / 2)**2
temperatures = (4.2, 77.0, 300.0)
thermal = [np.sum(weight * T_formula(kB * Temp * x, v)) * (x[1] - x[0])
           for Temp in temperatures]
low_T_law = np.pi**2 / 3 * (kB * 4.2 / (v**2 / (2 * t)))**2
assert abs(thermal[0] / low_T_law - 1) < 0.01

# Phase breaking: a probe on the side site that draws no net current
gamma = 0.001
Gp, broad_p = junction(0.0, v, gamma=gamma)
direct = broad_p**2 * abs(Gp[4, 0])**2
into_probe = broad_p * gamma * abs(Gp[side, 0])**2
out_of_probe = broad_p * gamma * abs(Gp[4, side])**2
T_probe = direct + into_probe*out_of_probe / (into_probe + out_of_probe)
assert abs(T_probe - 1 / (1 + v**2 / (gamma * t))) < 1e-6

# Side site also coupled to the next chain site
v_next = 0.02
shifted_zero = minimize_scalar(
    lambda E: T_numeric(E, v, v_next=v_next), bounds=(-0.015, 0.015),
    method="bounded", options={"xatol": 1e-10}).x
assert abs(shifted_zero - v * v_next / t) < 1e-6
T_mid_next = T_numeric(0.0, v, v_next=v_next)


# Repulsion on the side site, spin-polarized mean field at half filling,
# with the bare side level at -repulsion/2. The split zeros belong to the
# mean field only: with full correlation the zero stays at mid-band at
# zero temperature, in a much narrower dip
def depletion(level):
    """1/2 minus the filling per spin of a side site at this energy."""
    def integrand(y):
        total = y + v**2 / np.sqrt(y**2 + 4 * t**2)
        return level / (level**2 + total**2)
    near = quad(integrand, 0, 1, points=[0.02, 0.1], limit=200)[0]
    far = quad(integrand, 1, np.inf, limit=200)[0]
    return (near + far) / np.pi


# Check the filling by diagonalizing a finite chain; a small smearing
# removes the effect of its discrete levels
n_chain, smear, level_test = 1200, 0.003, 0.1
H_big = np.zeros((n_chain + 1, n_chain + 1))
index = np.arange(n_chain - 1)
H_big[index, index + 1] = H_big[index + 1, index] = -t
H_big[n_chain // 2, n_chain] = H_big[n_chain, n_chain // 2] = -v
H_big[n_chain, n_chain] = level_test
energies, states = np.linalg.eigh(H_big)
occupation = 0.5 * (1 - np.tanh(energies / (2 * smear)))
filling = np.sum(occupation * states[n_chain]**2)
assert abs(filling - (0.5 - depletion(level_test))) < 1e-3

repulsion = 1.0
small = 1e-5
threshold = small / depletion(small)
split = brentq(lambda e: e - repulsion * depletion(e), 0.1, 0.6)
T_mid_split = T_numeric(0.0, v, e_side=split)
assert threshold < repulsion
assert T_numeric(split, v, e_side=split) < 1e-18
# Below the threshold no split solution exists
weak = 0.8 * threshold
assert all(e > weak * depletion(e) for e in np.linspace(1e-4, 0.5, 60))

hartree = const.physical_constants["Hartree energy in eV"][0]
print(f"Chain hopping t: {t:.1f} eV")
print(f"Side coupling v: {v:.1f} eV")
print(f"Zero found numerically, |E| below 1e-3 meV: "
      f"{abs(zero_numeric) * 1e3 < 1e-3}")
print(f"Upper half-level energy, numerical: {upper * 1e3:.3f} meV")
print(f"Full width, numerical: {width_numeric * 1e3:.3f} meV")
print(f"Full width, formula: {width * 1e3:.3f} meV")
print(f"Full width, formula: {width / hartree:.3e} hartree")
print(f"Weak-coupling width v^2/t: {v**2 / t * 1e3:.3f} meV")
print(f"Relative correction v^4/(32 t^4): {v**4/(32*t**4):.1e}")
print(f"Largest v with half-level points: {np.sqrt(2) * t:.3f} eV")
print(f"Peak transmission: {4*t**4 / (4*t**4 + v**4):.4f}")
outer_example = np.sqrt(2*t**2 + np.sqrt(4*t**4 - v**4))
print(f"Outer half-level energy: {outer_example:.4f} eV")
for E in (0.01, 0.02, 0.04, 0.1):
    print(f"T at E = {E * 1e3:.0f} meV: {T_numeric(E, v):.4f}")
print(f"Side-site intensity at the zero: {side_intensity:.2f}")
for Temp, value in zip(temperatures, thermal):
    print(f"kT at {Temp:.1f} K: {kB * Temp * 1e3:.2f} meV")
    print(f"Conductance at {Temp:.1f} K: {value:.5f} x 2e^2/h")
print(f"Probe level width gamma: {gamma * 1e3:.1f} meV")
print(f"T at mid-band with probe: {T_probe:.4f}")
print(f"Next-site coupling v': {v_next:.2f} eV")
print(f"Zero with next-site coupling: {shifted_zero * 1e3:.3f} meV")
print(f"T at mid-band with next-site coupling: {T_mid_next:.4f}")
print(f"Assumed side-site repulsion: {repulsion:.1f} eV")
print(f"Mean-field splitting threshold: {threshold * 1e3:.1f} meV")
print(f"Mean-field zeros, one per spin: +/- {split:.3f} eV")
print(f"T at mid-band per spin, mean field: {T_mid_split:.4f}")
print("OK")
```

It prints:

```
Chain hopping t: 1.0 eV
Side coupling v: 0.2 eV
Zero found numerically, |E| below 1e-3 meV: True
Upper half-level energy, numerical: 20.001 meV
Full width, numerical: 40.002 meV
Full width, formula: 40.002 meV
Full width, formula: 1.470e-03 hartree
Weak-coupling width v^2/t: 40.000 meV
Relative correction v^4/(32 t^4): 5.0e-05
Largest v with half-level points: 1.414 eV
Peak transmission: 0.9996
Outer half-level energy: 1.9999 eV
T at E = 10 meV: 0.2000
T at E = 20 meV: 0.5000
T at E = 40 meV: 0.7999
T at E = 100 meV: 0.9614
Side-site intensity at the zero: 100.00
kT at 4.2 K: 0.36 meV
Conductance at 4.2 K: 0.00107 x 2e^2/h
kT at 77.0 K: 6.64 meV
Conductance at 77.0 K: 0.18684 x 2e^2/h
kT at 300.0 K: 25.85 meV
Conductance at 300.0 K: 0.57912 x 2e^2/h
Probe level width gamma: 1.0 meV
T at mid-band with probe: 0.0244
Next-site coupling v': 0.02 eV
Zero with next-site coupling: 4.000 meV
T at mid-band with next-site coupling: 0.0377
Assumed side-site repulsion: 1.0 eV
Mean-field splitting threshold: 62.8 meV
Mean-field zeros, one per spin: +/- 0.488 eV
T at mid-band per spin, mean field: 0.9983
OK
```
